# Capture Number of a Circular Island in a Circular Cell: test program

```python
"""Capture number of a circular island in a circular capture cell.

Result under test:
    sigma = 4 pi (1-Z) / [-ln Z - (1-Z)(3-Z)/2]
Z      covered fraction (island radius / cell radius)^2
sigma  (diffusive current into island) / (D * mean adatom density),
       with the mean taken over the whole cell, covered part included
D, F   diffusion coefficient and deposition rate per area
Assumed: steady diffusion, uniform deposition, zero density at the island
edge, zero flux at the cell edge, no desorption and no new nucleation.
Numerical solvers use cell radius = D = F = 1 unless stated otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, identity
from scipy.sparse.linalg import spsolve
from scipy.special import j0, j1, y0, y1


def bracket(Z):
    return -np.log(Z) - (1 - Z) * (3 - Z) / 2


def sigma_formula(Z):
    return 4 * np.pi * (1 - Z) / bracket(Z)


def profile(r, Z):
    """Derived density for unit cell radius, D and F."""
    return (Z - r**2 + 2 * np.log(r / np.sqrt(Z))) / 4


def sigma_fem(Z, square=False, ratio=1.0, stretch=1.0, nr=80, nt=80):
    """Linear finite elements on one quadrant; cell area is pi.

    ratio = Dx/Dy at sqrt(Dx*Dy) = 1; stretch multiplies x and divides y.
    """
    dx, dy = np.sqrt(ratio), 1 / np.sqrt(ratio)
    theta = np.linspace(0, np.pi / 2, nt + 1)
    outer = np.ones(nt + 1)
    if square:
        outer = np.sqrt(np.pi) / 2 / np.maximum(np.cos(theta), np.sin(theta))
    r0 = np.sqrt(Z)
    s = np.linspace(0, 1, nr + 1)[:, None]
    r = r0 * (outer[None, :] / r0) ** s
    x = (r * np.cos(theta) * stretch).ravel()
    y = (r * np.sin(theta) / stretch).ravel()
    node = np.arange((nr + 1) * (nt + 1)).reshape(nr + 1, nt + 1)
    a, b = node[:-1, :-1].ravel(), node[1:, :-1].ravel()
    c, d = node[1:, 1:].ravel(), node[:-1, 1:].ravel()
    tri = np.vstack([np.column_stack([a, b, c]), np.column_stack([a, c, d])])
    X, Y = x[tri], y[tri]
    gx = np.roll(Y, -1, axis=1) - np.roll(Y, -2, axis=1)
    gy = np.roll(X, -2, axis=1) - np.roll(X, -1, axis=1)
    area = 0.5 * np.abs(gx[:, 0] * gy[:, 1] - gx[:, 1] * gy[:, 0])
    K = dx * gx[:, :, None] * gx[:, None, :] + dy * gy[:, :, None] * gy[:, None, :]
    K = K / (4 * area[:, None, None])
    rows = np.repeat(tri, 3, axis=1).ravel()
    cols = np.tile(tri, (1, 3)).ravel()
    M = coo_matrix((K.ravel(), (rows, cols)), shape=(x.size, x.size)).tocsr()
    load = np.bincount(tri.ravel(), np.repeat(area / 3, 3), minlength=x.size)
    free = np.arange(nt + 1, x.size)
    u = spsolve(M[free][:, free].tocsc(), load[free])
    return np.pi * area.sum() / (load[free] @ u)


def radial_operator(Z, zdot=0.0, m=400):
    """Radial diffusion on a grid that follows the island edge."""
    r0 = np.sqrt(Z)
    r = np.linspace(r0, 1, m + 1)
    h = (1 - r0) / m
    A = np.zeros((m + 1, m + 1))
    i = np.arange(1, m)
    drift = 1 / r[i] + (1 - r[i]) / (1 - r0) * zdot / (2 * r0)
    A[i, i - 1] = 1 / h**2 - drift / (2 * h)
    A[i, i] = -2 / h**2
    A[i, i + 1] = 1 / h**2 + drift / (2 * h)
    A[m, m - 1], A[m, m] = 2 / h**2, -2 / h**2
    return r, h, A


def radial_steady(Z, slip=0.0, edge=0.0):
    """Steady density with n - slip*dn/dr = edge at the island."""
    r, h, A = radial_operator(Z)
    A[0, :3] = [1 + 1.5 * slip / h, -2 * slip / h, 0.5 * slip / h]
    rhs = -np.ones(r.size)
    rhs[0] = edge
    return r, np.linalg.solve(A, rhs)


def current_and_mean(r, u):
    h = r[1] - r[0]
    slope = (-3 * u[0] + 4 * u[1] - u[2]) / (2 * h)
    return 2 * np.pi * r[0] * slope, simpson(2 * r * u, x=r)


def sigma_moving(Z_end, zdot, dt=0.05, steps=120):
    """Time-dependent capture number while the island grows to Z_end."""
    r, u = radial_steady(Z_end - zdot * dt * steps)
    for k in range(1, steps + 1):
        Z = Z_end - zdot * dt * (steps - k)
        r, h, A = radial_operator(Z, zdot)
        rhs = u + dt
        rhs[0] = 0.0
        u = np.linalg.solve(np.eye(r.size) - dt * A, rhs)
    J, mean = current_and_mean(r, u)
    return J / mean


def sigma_lattice(side, Z):
    """Capture number on a periodic square lattice, from hops onto island sites."""
    q = np.arange(side) - side // 2
    island = q[:, None] ** 2 + q[None, :] ** 2 < side**2 * Z / np.pi
    index = -np.ones((side, side), dtype=int)
    nfree = int((~island).sum())
    index[~island] = np.arange(nfree)
    rows, cols = [], []
    for shift, axis in ((1, 0), (-1, 0), (1, 1), (-1, 1)):
        target = np.roll(index, shift, axis=axis)
        ok = (index >= 0) & (target >= 0)
        rows.append(index[ok])
        cols.append(target[ok])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    hop = coo_matrix((np.full(rows.size, 0.25), (rows, cols)), shape=(nfree, nfree))
    hops = spsolve((identity(nfree) - hop).tocsc(), np.ones(nfree))
    return 4 * side**2 / hops.mean(), island.sum() / side**2


# Main formula against two-dimensional and radial numerical solutions.
fem_error = 0.0
for Z in (0.02, 0.1, 0.4, 0.8):
    fem_error = max(fem_error, abs(sigma_fem(Z) / sigma_formula(Z) - 1))
    r, u = radial_steady(Z)
    J, mean = current_and_mean(r, u)
    assert np.max(np.abs(u - profile(r, Z))) < 1e-3 * u.max()
    assert abs(J / (np.pi * (1 - Z)) - 1) < 1e-3
    assert abs(mean / (bracket(Z) / 4) - 1) < 1e-3
    free_mean = simpson(r * u, x=r) / simpson(r, x=r)
    assert abs(J / free_mean / ((1 - Z) * sigma_formula(Z)) - 1) < 2e-3
assert fem_error < 2e-3

# Limits, at high precision because the bracket cancels near full coverage.
mp.mp.dps = 40


def sigma_mp(Z):
    return 4 * mp.pi * (1 - Z) / (-mp.log(Z) - (1 - Z) * (3 - Z) / 2)


z_small, gap = mp.mpf("1e-6"), mp.mpf("1e-4")
assert abs(sigma_mp(z_small) * (-mp.log(z_small) - 1.5) / (4 * mp.pi) - 1) < 1e-5
assert abs(sigma_mp(1 - gap) * gap**2 / (12 * mp.pi) - 1) < 1e-3

# Capture number of the slowest decaying mode never exceeds the steady one.
decay = {}
for Z in (0.02, 0.1, 0.4):
    A = radial_operator(Z)[2][1:, 1:]
    decay[Z] = np.pi * np.min(-np.linalg.eigvals(A).real)
    assert decay[Z] < sigma_formula(Z)
rz = np.sqrt(0.1)
k1 = brentq(lambda k: j0(k * rz) * y1(k) - y0(k * rz) * j1(k), 0.5, 4)
assert abs(np.pi * k1**2 / decay[0.1] - 1) < 1e-3

# Rough GaAs(001) growth conditions; lengths in nm, energies in eV.
T, ml_rate, Z = 850.0, 0.1, 0.1
a_cubic, hop_barrier, attempt = 0.565, 1.3, 1e13
island_density = 0.01
kT = constants.k * T / constants.e
a = a_cubic / np.sqrt(2)
sites = 1 / a**2
F = ml_rate * sites
D = a**2 * attempt * np.exp(-hop_barrier / kT) / 4
area = 1 / island_density
R = np.sqrt(area / np.pi)
r0 = R * np.sqrt(Z)
sigma = sigma_formula(Z)
scale = F * R**2 / D
nbar = scale * bracket(Z) / 4
n_max = scale * profile(1.0, Z)
J = sigma * D * nbar
capture_time = area / (sigma * D)
assert abs(J / (F * area * (1 - Z)) - 1) < 1e-10

# Lattice discreteness and cell shape. An adatom counts as captured only when
# it hops onto an island site. The sign of the lattice change depends on this
# rule: in the 25 x 25 cell, sticking on a site next to the island gives a
# sigma above the formula.
square = sigma_fem(Z, square=True)
lattice_error = []
for side in (101, 201):
    value, z_lat = sigma_lattice(side, Z)
    lattice_error.append(value / sigma_formula(z_lat) / (square / sigma) - 1)
assert abs(lattice_error[1]) < 0.03
assert abs(lattice_error[1]) < 0.75 * abs(lattice_error[0])
side = int(round(np.sqrt(area) / a))
lattice, z_lattice = sigma_lattice(side, Z)

# Anisotropic diffusion: matched ellipses, then a circular island and cell.
aniso = 4.0
assert abs(sigma_fem(Z, ratio=aniso, stretch=aniso**0.25) / sigma - 1) < 2e-3
sigma_aniso = sigma_fem(Z, ratio=aniso)

# Attachment barrier and finite density at the island edge. The slip length
# holds for a straight edge along a lattice row. The stepped edge of a round
# island makes it about a fifth smaller, so the barrier lowers sigma less.
attach_barrier = 0.05
slip = a * (np.exp(attach_barrier / kT) - 1)
sigma_slip = 1 / (1 / sigma + (1 - Z) * slip / (2 * np.pi * r0))
flux_s, mean_s = current_and_mean(*radial_steady(Z, slip=slip / R))
assert abs(flux_s / mean_s / sigma_slip - 1) < 1e-3
detach_energy = 0.8
n_eq = sites * np.exp(-detach_energy / kT)
flux_e, mean_e = current_and_mean(*radial_steady(Z, edge=n_eq / scale))
assert abs(flux_e / (mean_e - (1 - Z) * n_eq / scale) / sigma - 1) < 1e-3
detach_limit = kT * np.log(sites * (1 - Z) / (0.1 * nbar))

# Desorption, new nucleation, and motion of the island edge.
desorb_energy, pair_capture = 2.5, 3.0
desorbed = capture_time * attempt * np.exp(-desorb_energy / kT)
rr = np.linspace(np.sqrt(Z), 1, 2001)
n2_integral = 2 * np.pi * R**2 * simpson(rr * (scale * profile(rr, Z))**2, x=rr)
pair_rate = pair_capture * D * n2_integral
pair_loss = 2 * pair_rate / J
pairs_per_step = pair_rate * 0.01 / ml_rate
zdot = ml_rate * R**2 / D
static_flux, static_mean = current_and_mean(*radial_steady(Z))
motion_shift = sigma_moving(Z, zdot) / (static_flux / static_mean) - 1
assert abs(motion_shift) < 1e-2


def percent(value):
    return 100 * (value / sigma - 1)


print("CAPTURE NUMBER (dimensionless)")
for z in (0.01, 0.05, 0.1, 0.2, 0.4, 0.8):
    print(f"Z = {z:4.2f}: whole-cell {sigma_formula(z):9.3f}, "
          f"free-area {(1 - z) * sigma_formula(z):8.3f}")
print(f"largest finite-element deviation, four Z values: {100 * fem_error:.3f} %")
print(f"small-Z limit formula used at Z = 0.1: {4 * np.pi / (-np.log(Z) - 1.5):.3f}")
print(f"slowest-decay capture number at Z = 0.1: {decay[0.1]:.3f}")
print("EXAMPLE: rough GaAs(001) conditions")
print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"cubic lattice constant: {a_cubic:.3f} nm; hop length: {a:.4f} nm")
print(f"hop barrier: {hop_barrier:.2f} eV; attempt rate: {attempt:.1e} 1/s")
print(f"site density: {sites:.3f} nm^-2")
print(f"growth rate: {ml_rate:.2f} ML/s; F: {F:.4f} nm^-2 s^-1")
print(f"diffusion coefficient D: {D:.4e} nm^2/s")
print(f"island density: {island_density:.3f} nm^-2; cell area: {area:.1f} nm^2")
print(f"covered fraction Z: {Z:.2f}; bracket B(Z): {bracket(Z):.5f}")
print(f"cell radius R: {R:.3f} nm; island radius r0: {r0:.3f} nm")
print(f"capture number sigma: {sigma:.3f}")
print(f"mean adatom density: {nbar:.4e} nm^-2 = {nbar * 1e14:.4e} cm^-2")
print(f"free-area mean density: {nbar / (1 - Z):.4e} nm^-2")
print(f"density at cell edge: {n_max:.4e} nm^-2")
print(f"mean number of adatoms in cell: {nbar * area:.4f}")
print(f"current into island edge: {J:.3f} atoms/s")
print(f"mean capture time: {1000 * capture_time:.4f} ms")
print("NEGLECTED EFFECTS at the example's numbers")
print(f"lattice cell: {side} x {side} sites, Z = {z_lattice:.4f}")
print(f"lattice sigma: {lattice:.3f}; formula at that Z: {sigma_formula(z_lattice):.3f}")
print(f"lattice change, capture only by a hop onto an island site: {100 * (lattice / sigma_formula(z_lattice) - 1):.2f} %")
print(f"lattice error vs square continuum, 101 sites: {100 * lattice_error[0]:.2f} %")
print(f"lattice error vs square continuum, 201 sites: {100 * lattice_error[1]:.2f} %")
print(f"square cell sigma: {square:.3f}; change: {percent(square):.2f} %")
print(f"assumed Dx/Dy: {aniso:.1f}; sigma: {sigma_aniso:.3f}; "
      f"change: {percent(sigma_aniso):.2f} %")
print(f"assumed attachment barrier: {attach_barrier:.2f} eV; L: {slip:.3f} nm")
print(f"sigma with that barrier, L for a straight edge: {sigma_slip:.3f}; change: {percent(sigma_slip):.1f} %")
print(f"assumed adatom formation energy at edge: {detach_energy:.2f} eV")
print(f"edge density neq: {n_eq:.3e} nm^-2")
print(f"detachment adds to mean density: {100 * (1 - Z) * n_eq / nbar:.1f} %")
print(f"formation energy for a 10 % addition: {detach_limit:.3f} eV")
print(f"assumed desorption energy: {desorb_energy:.2f} eV")
print(f"fraction desorbed before capture: {desorbed:.2e}")
print(f"assumed adatom-pair capture number: {pair_capture:.1f}")
print(f"new pairs per cell: {pair_rate:.3f} 1/s")
print(f"adatoms lost to pairs / edge current: {100 * pair_loss:.2f} %")
print(f"new pairs per cell while Z grows by 0.01: {pairs_per_step:.3f}")
print(f"relative change of sigma from edge motion: {motion_shift:.2e}")
print("PASS")
```

Running it gives:

```
CAPTURE NUMBER (dimensionless)
Z = 0.01: whole-cell     3.981, free-area    3.941
Z = 0.05: whole-cell     7.487, free-area    7.113
Z = 0.10: whole-cell    11.337, free-area   10.203
Z = 0.20: whole-cell    20.540, free-area   16.432
Z = 0.40: whole-cell    55.322, free-area   33.193
Z = 0.80: whole-cell   799.502, free-area  159.900
largest finite-element deviation, four Z values: 0.023 %
small-Z limit formula used at Z = 0.1: 15.657
slowest-decay capture number at Z = 0.1: 10.295
EXAMPLE: rough GaAs(001) conditions
temperature: 850 K; kT: 0.07325 eV
cubic lattice constant: 0.565 nm; hop length: 0.3995 nm
hop barrier: 1.30 eV; attempt rate: 1.0e+13 1/s
site density: 6.265 nm^-2
growth rate: 0.10 ML/s; F: 0.6265 nm^-2 s^-1
diffusion coefficient D: 7.8183e+03 nm^2/s
island density: 0.010 nm^-2; cell area: 100.0 nm^2
covered fraction Z: 0.10; bracket B(Z): 0.99759
cell radius R: 5.642 nm; island radius r0: 1.784 nm
capture number sigma: 11.337
mean adatom density: 6.3615e-04 nm^-2 = 6.3615e+10 cm^-2
free-area mean density: 7.0684e-04 nm^-2
density at cell edge: 8.9442e-04 nm^-2
mean number of adatoms in cell: 0.0636
current into island edge: 56.387 atoms/s
mean capture time: 1.1282 ms
NEGLECTED EFFECTS at the example's numbers
lattice cell: 25 x 25 sites, Z = 0.0976
lattice sigma: 9.603; formula at that Z: 11.147
lattice change, capture only by a hop onto an island site: -13.85 %
lattice error vs square continuum, 101 sites: -2.90 %
lattice error vs square continuum, 201 sites: -1.65 %
square cell sigma: 11.076; change: -2.31 %
assumed Dx/Dy: 4.0; sigma: 10.393; change: -8.33 %
assumed attachment barrier: 0.05 eV; L: 0.391 nm
sigma with that barrier, L for a straight edge: 8.361; change: -26.3 %
assumed adatom formation energy at edge: 0.80 eV
edge density neq: 1.131e-04 nm^-2
detachment adds to mean density: 16.0 %
formation energy for a 10 % addition: 0.834 eV
assumed desorption energy: 2.50 eV
fraction desorbed before capture: 1.70e-05
assumed adatom-pair capture number: 3.0
new pairs per cell: 1.157 1/s
adatoms lost to pairs / edge current: 4.10 %
new pairs per cell while Z grows by 0.01: 0.116
relative change of sigma from edge motion: -1.18e-07
PASS
```
